# Why vicinal N-polar GaN channels conduct better along the steps

**Question.** An N-polar GaN channel grown on a tilted (vicinal) substrate lies on a back barrier whose surface is a staircase. Why should electrons in this channel have a higher mobility along the steps than across them, when their effective mass in the plane is the same in both directions? And how large is the difference?

**Answer.** Let the steps run along \(y\), and let \(x\) be perpendicular to them. A step that is straight over a long distance looks the same from every point along \(y\). It can therefore push an electron along \(x\), but not along \(y\). Roughness is static, so the collision also conserves energy. If an electron of wave vector \(\mathbf k\) receives a momentum \(\mathbf q=(q_x,0)\), then

\[
(k_x+q_x)^2+k_y^2=k_x^2+k_y^2
\quad\Rightarrow\quad q_x=0\ \text{ or }\ q_x=-2k_x .
\]

The first solution is no collision. The second reverses \(k_x\) and leaves \(k_y\) alone. A current across the steps is degraded, while a current along them is not.

Two conditions are hidden here. The steps must be irregular for this kind of scattering: a perfectly periodic train forms Bloch bands and causes no resistance by itself, although the bands can still change a mobility limited by other scattering. The steps must also stay correlated along \(y\) over a length \(\xi\) much longer than both \(1/k_F\), where \(k_F\) is the Fermi wave number, and their own sideways displacements. Polarity enters through the layer order, which puts the channel on top of the stepped barrier; a mirrored structure with the same charges and steps would scatter in the same way.

**The spectrum of irregular steps**

Atomic units are used in the algebra (\(\hbar=e=m_e=1\)). Let the steps have height \(h\), mean spacing \(W\) and positions \(x_j(y)=jW+u_j(y)\). The displacements \(u_j\) are Gaussian, independent from step to step, with rms value \(u\) and correlation \(c(y)=e^{-y^2/\xi^2}\) along a step. Relative to the mean tilted plane the interface height is

\[
\Delta(x,y)=h\sum_j\Theta\big(x-x_j(y)\big)-\frac{hx}{W}.
\]

For \(q_x\neq0\) each step function transforms in \(x\) to \(e^{-iq_xx_j}/(iq_x)\), and the plane drops out. The spectrum \(S(\mathbf q)=\langle|\Delta(\mathbf q)|^2\rangle/\text{area}\), with \(1/W\) steps per unit length, is

\[
S=\frac{h^2}{q_x^2W}\int dy\,e^{-iq_yy}\sum_l e^{-iq_xlW}
\big\langle e^{-iq_x[u_l(y)-u_0(0)]}\big\rangle .
\]

A Gaussian variable of variance \(v\) has \(\langle e^{-iq_xX}\rangle=e^{-q_x^2v/2}\). With \(s=q_x^2u^2\), the average is \(e^{-s}\) for different steps (\(l\ne0\)) and \(e^{-s[1-c(y)]}\) for the same step. Adding and subtracting \(e^{-s}\) in the term \(l=0\) separates a complete periodic sum, which gives sharp Bragg lines, from the diffuse part

\[
S(\mathbf q)=\frac{h^2e^{-s}}{q_x^2W}\int dy\,e^{-iq_yy}\big[e^{s\,c(y)}-1\big].
\]

Expanding the exponential, and using the transform \(\sqrt{\pi/j}\,\xi\,e^{-q_y^2\xi^2/4j}\) of \(c^j\), we find

\[
S(\mathbf q)=\frac{h^2u^2\sqrt\pi\,\xi}{W}\,e^{-s}\sum_{j\ge1}\frac{s^{j-1}}{j!\sqrt j}\,e^{-q_y^2\xi^2/4j}.
\]

The \(j\)-th term has a width \(\sqrt{2j}/\xi\) in \(q_y\), and when \(s\) is large the main terms have \(j\) near \(s\). A \(\xi\) much longer than both \(1/q_x\) and \(u\) thus squeezes the spectrum onto the \(q_x\) axis. Its weight there follows from integrating over \(q_y\), which sets \(y=0\) and \(c=1\):

\[
S_1(q_x)=\int\frac{dq_y}{2\pi}S=\frac{h^2}{Wq_x^2}\left(1-e^{-q_x^2u^2}\right).
\]

**From height to scattering potential**

Let \(z\) point from the barrier into the channel, \(n\) be the electron density, \(\kappa\) the dielectric constant, and \(N_s\) the field above the channel written as a sheet density. With no field deep in the barrier, Gauss's law fixes the positive polarization sheet at the interface as \(\sigma=n+N_s\).

Let \(Q(z)\) be the fraction of electrons above \(z\). The electrostatic force is \((4\pi/\kappa)(N_s+nQ)\) in the channel, and smaller by \(4\pi\sigma/\kappa\) in the barrier. The average of \(Q\) over the electrons is \(\int_0^1Q\,dQ=1/2\). If a fraction \(P_b\) of the electrons is in the barrier, the mean force is

\[
F=\frac{4\pi}{\kappa}\left(N_s+\frac n2-\sigma P_b\right).
\]

In a bound state the mean total force vanishes, so the band edge pushes back with \(F\). To first order, raising the edge by \(\Delta\) costs \(F\Delta\).

The polarization sheet moves with the edge. A sheet charge with Fourier component \(\mathbf q\) at height \(z_0\) gives an electron an energy proportional to \(-(2\pi/\kappa q)e^{-q|z-z_0|}\). Differentiating with respect to \(z_0\) gives the effect of a displacement, \(-(2\pi\sigma/\kappa)\,\mathrm{sgn}(z)\,e^{-q|z|}\). The energy per unit displacement is therefore

\[
\Gamma(q)=F-\frac{2\pi\sigma}{\kappa}\left\langle\mathrm{sgn}(z)e^{-q|z|}\right\rangle .
\]

As \(q\to0\), the bracket becomes \(1-2P_b\). The terms in \(P_b\) cancel, and \(\sigma=n+N_s\) leaves \(\Gamma(0)=2\pi N_s/\kappa\). When \(N_s\) is small compared with \(n\), undulations much longer than the thickness of the electron layer are therefore weak scatterers even before screening, because the attracting charge moves with the wall.

The electrons also screen. For static screening at zero temperature, the density response with two spins is

\[
\chi=4\,\mathcal P\!\!\int_{p<k_F}\!\frac{d^2p}{(2\pi)^2}\frac{2m}{q^2+2pq\cos\varphi}.
\]

The principal-value integral over \(\varphi\) is zero for \(p>q/2\) and \(2\pi/(q\sqrt{q^2-4p^2})\) for \(p<q/2\). Since \(\int_0^{q/2}p\,dp/\sqrt{q^2-4p^2}=q/4\), we get \(\chi=m/\pi\) for every \(q<2k_F\), which covers all elastic collisions at the Fermi energy. The Coulomb interaction in the layer is \((2\pi/\kappa q)H(q)\), where \(H=\langle e^{-q|z-z'|}\rangle\) is averaged over two independent electrons. In the random-phase approximation, with only the lowest subband responding, the screened matrix element per unit displacement is

\[
M(q)=\frac{\Gamma(q)}{1+\dfrac{2m}{\kappa q}H(q)} .
\]

**From scattering to mobility**

Put \(U(\mathbf q)=M^2(q)S(\mathbf q)\). The golden rule gives a rate \(2\pi U\,\delta(E-E')\) to be integrated over \(d^2k'/(2\pi)^2\). Since \(k'dk'=m\,dE'\), the rate per final angle is \(w(\theta,\theta')=(m/2\pi)U\).

All other scattering is represented by an isotropic background that randomises the direction at a rate \(1/\tau_0\). For a weak field \(E_i\) we write the change of the distribution as \(\delta f=E_i\lambda_i\,\partial f_0/\partial E\). The linear Boltzmann equation then reads

\[
v_i=\frac{\lambda_i}{\tau_0}+\int d\theta'\,w(\theta,\theta')\,[\lambda_i(\theta)-\lambda_i(\theta')]\equiv C\lambda_i .
\]

The background's return term is absent because \(\lambda_i\), like \(v_i\), is odd under inversion and averages to zero. The density of states is \(m/\pi\), so the conductivity is \((m/\pi)\langle v_i\lambda_i\rangle\), with an average over angle. Dividing by \(n=k_F^2/2\pi\) gives

\[
\mu_i=\frac{2\langle v_i\lambda_i\rangle}{m v^2},\qquad v=\frac{k_F}{m}.
\]

For long straight steps \(S\to2\pi\delta(q_y)S_1(q_x)\). The delta function has a root at \(\theta'=\pi-\theta\), with Jacobian \(1/(k_F|\cos\theta|)=1/|k_x|\), so the reversal rate is \(mM^2S_1/|k_x|\), evaluated at \(q=2|k_x|\). Reversal changes the sign of \(\lambda_x\) and leaves \(\lambda_y\) unchanged. Therefore

\[
\lambda_y=v_y\tau_0,\qquad
\lambda_x=\frac{v_x}{\dfrac1{\tau_0}+\dfrac{2mM^2(2k_x)S_1(2k_x)}{|k_x|}} .
\]

The factor 2 arises because a reversal changes \(\lambda_x\) by twice its value. In this limit \(\mu_y=\tau_0/m\), as if the steps were absent.

For finite \(\xi\), a bound shows how each transfer counts. The operator \(C\) is symmetric and positive, so the Cauchy–Schwarz inequality for \(C^{-1/2}v_i\) and \(C^{1/2}v_i\) gives

\[
\langle v_i\lambda_i\rangle=\langle v_iC^{-1}v_i\rangle\ \ge\ \frac{\langle v_i^2\rangle^2}{\langle v_iCv_i\rangle}.
\]

Here \(\langle v_i^2\rangle=v^2/2\). Symmetrising the collision term turns it into half the average of \(w(v_i-v_i')^2\), and \((v_i-v_i')^2=q_i^2/m^2\). Hence

\[
\mu_i\ge\frac{1}{m(1/\tau_0+R_i)},\qquad
R_i=\frac{m}{4\pi^2k_F^2}\iint d\theta\,d\theta'\,q_i^2U(\mathbf q).
\]

To see this in the plane of transfers, let \(\phi\) be the scattering angle and \(\alpha\) the direction of \(\mathbf q\). Then \(q=2k_F\sin(\phi/2)\) and \(dq=\sqrt{k_F^2-q^2/4}\,d\phi\), so \(d\theta\,d\theta'=d\phi\,d\alpha=d^2q/(q\sqrt{k_F^2-q^2/4})\). Positive and negative \(\phi\) give two collisions for each \(\mathbf q\), and

\[
R_i=\frac{m}{2\pi^2k_F^2}\int_{q<2k_F}d^2q\,\frac{q_i^2\,U(\mathbf q)}{q\sqrt{k_F^2-q^2/4}} .
\]

Everything except \(q_i^2\) is common to both directions. A spectrum concentrated near the \(q_x\) axis makes \(R_x\) large and \(R_y\) small.

**A channel in numbers**

Take \(n=1.0\times10^{13}\) cm\(^{-2}\), \(m=0.20\), \(\kappa=9.0\), a field of 0.40 MV/cm above the channel and a barrier offset of 0.50 eV. A miscut of 4° with steps 0.52 nm high gives \(W=0.52/\tan4^\circ=7.44\) nm. We choose \(u=1.5\) nm, \(\xi=20\) nm and a background mobility of 2000 cm\(^2\)/Vs.

Then \(k_F=\sqrt{2\pi n}=0.793\) nm\(^{-1}\). This gives \(k_F\xi=15.9\) and \(\xi/u=13\), so the condition of long correlation holds. The self-consistent state has 10.7 % of its probability in the barrier. The densities in \(F\), in units of \(10^{12}\) cm\(^{-2}\), add to \(1.99+5.0-12.0\times0.107=5.71\). Since 1.99 corresponds to 0.040 eV/nm, \(F=0.115\) eV/nm. Displacing the band edge in the numerical Schrödinger equation gives the same value. Displacing edge and sheet together gives 0.020 eV/nm, half the force above the channel, as the limit \(\Gamma(0)\) requires.

The straight-step formula can now be evaluated by hand. In these units \(m/\hbar^2=k_F^2/2E_F=0.628/(2\times0.1197)=2.62\) eV\(^{-1}\)nm\(^{-2}\), and \(h^2/W=h\tan4^\circ=0.03636\) nm. For an electron moving straight across the steps, \(q=2k_F=1.585\) nm\(^{-1}\) and \(M=0.0818\) eV/nm, so

\[
S_1=\frac{0.03636}{2.513}\,(1-e^{-5.65})=0.0144\ \text{nm}^3,
\]
\[
\frac{2mM^2S_1}{k_x}=\frac{2(2.62)(0.0818)^2(0.0144)}{0.793}=0.00064\ \text{eV}.
\]

The background rate is 0.0029 eV, so the steps add about 22 %. At 60° from the \(x\) axis, \(q=k_F\), \(M=0.0505\) eV/nm and \(S_1=0.0438\) nm\(^3\), and the added rate is 0.0015 eV, or about 51 %. At this angle an electron is reversed more often than at normal incidence: the larger \(S_1\) and the smaller \(|k_x|\) outweigh the weaker matrix element. It carries less current across the steps, however. For perfectly straight steps the rate falls to zero at grazing angles, because \(M\) is proportional to \(q\) at small \(q\). The average with weight \(2\cos^2\theta\) gives \(\mu_x=1547\) cm\(^2\)/Vs.

Solving the full Boltzmann equation with \(\xi=20\) nm gives

\[
\mu_x=1548,\qquad \mu_y=1993\ \text{cm}^2/\text{Vs},\qquad \frac{\mu_y}{\mu_x}=1.29 .
\]

In SI units these are 0.155 and 0.199 m\(^2\)/Vs. The perpendicular share \(R_x/(R_x+R_y)\) is 98.7 %. Because the steps also scatter less than the background does, the small remainder costs \(\mu_y\) less than half a per cent of its background value for the Gaussian correlation assumed here. The lower bounds, 1542 and 1993 cm\(^2\)/Vs, lie close to the solution.

**When the ordering weakens or reverses**

With all else fixed, \(\xi=5\) nm gives a ratio of 1.21, and \(\xi=1\) nm gives 0.87: the electrons then conduct better across the steps. The spectrum shows why. At \(\xi=1\) nm and \(q=k_F\), relative to its value at \(q=0\), it is \(e^{-0.628/4}=0.85\) along \(q_y\), but the series gives only 0.43 along \(q_x\). Momentum is now supplied mostly along the steps. Such jagged edges, displaced by more than their correlation length, serve as a control rather than as a picture of a good surface. Steps alone do not fix the sign of the anisotropy; with the Gaussian correlation it depends mainly on how their correlation length \(\xi\) along \(y\) compares with their displacement \(u\). For \(u\) between 0.3 and 3 nm the ordering reverses at \(\xi\approx1.3\)–\(1.6\,u\).

The background matters too. The steps add \(1/1548-1/2000=1.46\times10^{-4}\) Vs/cm\(^2\) to the inverse mobility across them. This weighs more when other scattering is weak: for background mobilities of 1000, 2000 and 6000 cm\(^2\)/Vs the ratio is 1.15, 1.29 and 1.84, with the roughness unchanged.

**Limits of the model and the real case**

Averaging over carrier energies at 300 K, with the background rate and the zero-temperature screening kept, changes the ratio to 1.27. At this temperature much of the background in GaN comes from optical phonons, which also change the electron's energy; a single constant rate \(1/\tau_0\) leaves that out. The second subband lies 0.158 eV higher and would hold a few per cent of the electrons at 300 K. For one isolated step at normal incidence and \(0.7k_F\), the exact reflection probability is 0.0213 and the golden rule gives 0.0216, so the weak-scattering treatment is adequate there.

The regular part of the train opens a first minigap of 0.0040 eV. Without level broadening, it would reduce conduction across the steps by a further 2.5 % or so at 300 K. The gap is comparable to the background broadening of 0.0029 eV, so this is only an estimate of size. It lies at \(k_x=\pi/W=0.53\,k_F\), close to the 60° example above. Near that angle the regular and irregular parts of the train act together, and the diffuse rate alone can understate the reflection.

The density, the miscut and a room-temperature mobility between one and two thousand cm\(^2\)/Vs are in the rough range of N-polar GaN transistor channels. The values of \(u\) and \(\xi\) are model choices, and so is the Gaussian form of \(c(y)\). An exponential correlation \(e^{-|y|/\xi}\) with the same \(\xi=20\) nm has longer tails in \(q_y\); it lowers \(\mu_y\) to about 1925 cm\(^2\)/Vs and the ratio to about 1.21. Its \(j\)-th term is a Lorentzian of half-width \(j/\xi\), so with \(j\) near \(s\) the spectrum is squeezed onto the \(q_x\) axis only if \(\xi\) is also much longer than \(q_xu^2\). Exchange, which the random-phase approximation omits, weakens the screening; a Hubbard correction for it, with the Gaussian form kept, raises the ratio to about 1.34. The value 1.29 is therefore not a prediction for a particular wafer. Real step bunches vary in height. At fixed miscut, \(u\) and \(\xi\), the factor \(h^2/W=h\tan4^\circ\) is proportional to \(h\). Doubling \(h\) would double the scattering rate of the steps; if the added inverse mobility doubles with it, \(\mu_x\) falls to about 1260 cm\(^2\)/Vs and the ratio rises to about 1.6. A device may also have a thin AlN layer under the channel, whose interface charges alter \(M(q)\). That change was not calculated, but a 30 % reduction of \(M\) at all \(q\) would halve the step contribution and bring the ratio to about 1.14. The calculation is for weak fields and does not describe the high-field region of a transistor. For low-field conduction, aligning the current with the steps is useful when the steps stay correlated over lengths much greater than both \(1/k_F\) and their displacement \(u\) (and than \(k_Fu^2\) if the correlation is exponential), and when their scattering is not buried under the background. The remaining values are in the numerical output; the 2.41 MV/cm listed there is the jump of the field across the interface, \(4\pi\sigma/\kappa\).

## Values computed for the example and the checks

```
effective mass 0.20 m_e, dielectric constant 9.0
sheet density 1.00e+13 cm^-2
field above channel 0.40 MV/cm, as density 1.99e+12 cm^-2
polarization sheet 1.20e+13 cm^-2
barrier offset 0.50 eV
miscut 4.0 deg, step height 0.52 nm
mean step spacing 7.44 nm
step displacement rms 1.50 nm, correlation length 20.0 nm
background mobility 2000 cm2/Vs
Fermi wave number 0.793 nm^-1, times correlation length 15.9
largest elastic transfer 1.585 nm^-1
first Bragg wave number of step train 0.845 nm^-1
Fermi energy 0.1197 eV
lowest level above interface band edge 0.284 eV
mean electron distance from interface 1.11 nm
mean confining force 0.1148 eV/nm
same from moving band edge 0.1147 eV/nm
edge and sheet moved together 0.0200 eV/nm
matrix element at q = 0.5 kF: bare 0.0577, screened 0.0237 eV/nm
matrix element at q = 1.0 kF: bare 0.0774, screened 0.0505 eV/nm
matrix element at q = 2.0 kF: bare 0.0957, screened 0.0818 eV/nm
simulated staircase: largest spectrum deviation 2.1 %
share of squared transfer perpendicular to steps 98.7 %
bound on mobility: across 1542, along 1993 cm2/Vs
MOBILITY across steps 1548 cm2/Vs
MOBILITY along steps 1993 cm2/Vs
RATIO along/across 1.287
correlation 200 nm: across 1547, along 2000 cm2/Vs
straight-step formula: across 1547 cm2/Vs
correlation 1 nm: across 1752, along 1531 cm2/Vs, ratio 0.873
correlation 5 nm: across 1569, along 1896 cm2/Vs, ratio 1.208
correlation 20 nm: across 1548, along 1993 cm2/Vs, ratio 1.287
correlation 60 nm: across 1547, along 1999 cm2/Vs, ratio 1.292
background 1000 cm2/Vs: ratio 1.145
background 2000 cm2/Vs: ratio 1.287
background 6000 cm2/Vs: ratio 1.841
thermal average at 300 K: across 1564, along 1993 cm2/Vs, ratio 1.274
thermal energy 0.0259 eV
second subband 0.158 eV higher, filling estimate 4.41 %
probability inside barrier 10.7 %
first minigap 0.0040 eV, background broadening 0.0029 eV
miniband factor on conduction across steps 0.975
one-step reflection at 0.7 kF: exact 0.0213, golden rule 0.0216
nonparabolic mass increase, rough 7 %
mass anisotropy from tilt, rough 0.049 %
built-in vertical field at interface 2.41 MV/cm
```
